# The dimer method: finite-difference error and convergence to an adatom saddle: verification in Python

```python
"""
Dimer method for an adatom saddle: tests of its finite-difference errors.

Result under test: for half-length d and unit axis N, the two end forces give
    C = N.[F(R-dN)-F(R+dN)]/(2d) = N.H.N + d^2 V4/6 + ...,
whereas midpoint and one end give an error d V3/2 + d^2 V4/6 + ...
V3, V4 are derivatives along N and H is the Hessian.  With the true midpoint
force the search ends on the exact saddle for every d tested; with the mean
of the end forces the saddle is displaced by an amount of order d^2.

Model: V = D[exp(-2 alpha z) - 2 w(x,y) exp(-alpha z)], with
w = 1 - p(sum cos(theta_i)+3/2) + q sum sin(theta_i), theta_i = G_i.r.
Energies in eV, lengths in angstrom, curvatures in eV/angstrom^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

# Rough SiC(0001)-like geometry and growth temperature; round model energies.
lattice = 3.08
depth, alpha, p, q = 4.0, 1.5, 0.15, 0.015
mass_u, temperature = 28.0, 1800.0
gamma = 0.08                      # translation step, angstrom^2/eV
stiffness, coupling = 10.0, 1.0   # rough substrate spring and force

G = 4*np.pi/(np.sqrt(3)*lattice)
waves = G*np.array([[0.5, np.sqrt(3)/2], [0.5, -np.sqrt(3)/2], [-1.0, 0.0]])


def corrugation(x, y):
    phases = [g[0]*x + g[1]*y for g in waves]
    return (1 - p*(sum(np.cos(t) for t in phases) + 1.5)
            + q*sum(np.sin(t) for t in phases))


def energy(r):
    e = np.exp(-alpha*r[2])
    return depth*(e*e - 2*e*corrugation(r[0], r[1]))


def force(r):
    phases = waves @ r[:2]
    grad_w = (p*np.sin(phases) + q*np.cos(phases)) @ waves
    e = np.exp(-alpha*r[2])
    lateral = 2*depth*e*grad_w
    normal = 2*alpha*depth*(e*e - e*corrugation(r[0], r[1]))
    return np.array([lateral[0], lateral[1], normal])


def central(f, r, axis, d):
    return (f(r - d*axis) - f(r + d*axis))/(2*d)


def one_sided(f, r, axis, d):
    return (f(r) - f(r + d*axis))/d


def rotate(f, r, axis, d, slope=central, turns=60, tol=1e-8):
    """Minimize curvature in successive planes of axis and residual."""
    for _ in range(turns):
        h = slope(f, r, axis, d)
        c = h @ axis
        residual = h - c*axis
        b = np.linalg.norm(residual)
        if b < tol:
            break
        other = residual/b
        c_other = slope(f, r, other, d) @ other
        angle = -0.5*np.arctan2(2*b, c_other - c)
        axis = np.cos(angle)*axis + np.sin(angle)*other
        axis = axis/np.linalg.norm(axis)
    return axis, slope(f, r, axis, d) @ axis


def search(f, start, axis, d, averaged=False):
    r = np.array(start, float)
    axis = np.array(axis, float)/np.linalg.norm(axis)
    norms, curvatures = [], []
    for _ in range(800):
        axis, c = rotate(f, r, axis, d)
        F = 0.5*(f(r + d*axis) + f(r - d*axis)) if averaged else f(r)
        norms.append(np.linalg.norm(F))
        curvatures.append(c)
        if norms[-1] < 1e-10:
            return r, axis, np.array(norms), np.array(curvatures)
        along = (F @ axis)*axis
        move = gamma*(F - 2*along if c < 0 else -along)
        length = np.linalg.norm(move)
        r = r + move*min(1.0, 0.1/max(length, 1e-30))
    raise AssertionError("dimer search did not converge")


# Closed-form stationary points and derivatives at the saddle.
P, phi = np.hypot(p, q), np.arctan2(q, p)
w_s = 1 - 1.5*p + P*np.cos(3*phi)
w_deep = 1 + 1.5*np.sqrt(3)*q
w_shallow = 1 - 1.5*np.sqrt(3)*q
saddle = np.array([4*phi/G, lattice/2, -np.log(w_s)/alpha])
well = np.array([-2*np.pi/(3*G), lattice/2, -np.log(w_deep)/alpha])
E_s = -depth*w_s**2
barrier = depth*(w_deep**2 - w_s**2)
reverse = depth*(w_shallow**2 - w_s**2)
lam_n = -depth*w_s*P*G**2*np.cos(3*phi)
lam_e = -3*lam_n
lam_z = 2*alpha**2*depth*w_s**2
V3 = 1.5*depth*w_s*P*G**3*np.sin(3*phi)
V4 = -1.75*G**2*lam_n
n = np.array([1.0, 0.0, 0.0])

# Symbolic derivatives of the energy are the independent reference.
x, y, z, s = sp.symbols("x y z s", real=True)
ph = [float(g[0])*x + float(g[1])*y for g in waves]
w_sym = 1 - p*(sum(sp.cos(t) for t in ph) + 1.5) + q*sum(sp.sin(t) for t in ph)
V_sym = depth*(sp.exp(-2*alpha*z) - 2*sp.exp(-alpha*z)*w_sym)
hessian = sp.lambdify((x, y, z), sp.hessian(V_sym, (x, y, z)), "numpy")
H_s = np.array(hessian(*saddle), float)
H_w = np.array(hessian(*well), float)
assert np.linalg.norm(force(saddle)) < 1e-12
assert np.linalg.norm(force(well)) < 1e-12
assert np.allclose(H_s, np.diag([lam_n, lam_e, lam_z]), atol=1e-10)
assert np.all(np.linalg.eigvalsh(H_w) > 0)
assert abs(energy(saddle) - energy(well) - barrier) < 1e-12


def line_derivatives(r, axis):
    line = V_sym.subs({x: float(r[0]) + s*float(axis[0]),
                       y: float(r[1]) + s*float(axis[1]),
                       z: float(r[2]) + s*float(axis[2])}, simultaneous=True)
    return [sp.lambdify(s, sp.diff(line, s, k), "numpy") for k in (2, 3, 4)]


# Curvature error at a generic point and axis, without symmetry.
r_gen, a_gen = np.array([0.2, 1.1, 0.1]), np.array([0.6, -0.48, 0.64])
d2, d3, d4 = line_derivatives(r_gen, a_gen)
d = 0.02
err = central(force, r_gen, a_gen, d) @ a_gen - d2(0.0)
assert np.isclose(err, d**2*d4(0.0)/6, rtol=0.01)
d = 0.01
err = one_sided(force, r_gen, a_gen, d) @ a_gen - d2(0.0)
assert np.isclose(err, d*d3(0.0)/2 + d**2*d4(0.0)/6, rtol=2e-3)
d = 0.3
err = central(force, r_gen, a_gen, d) @ a_gen - d2(0.0)
span = d4(np.linspace(-d, d, 2001))
assert span.min() <= 6*err/d**2 <= span.max()
_, s3, s4 = line_derivatives(saddle, n)
assert np.isclose(s3(0.0), V3, rtol=1e-9)
assert np.isclose(s4(0.0), V4, rtol=1e-9)

# Errors after full rotation at the saddle.
table = []
for d in (0.2, 0.1, 0.05, 0.01):
    _, cc = rotate(force, saddle, n, d)
    _, cf = rotate(force, saddle, n, d, one_sided)
    table.append((d, cc - lam_n, cf - lam_n))
order_central = np.log2(table[1][1]/table[2][1])
assert abs(order_central - 2) < 0.03
d_test = 0.05
axis_c, cc = rotate(force, saddle, n, d_test)
tilt_pred = d_test**2*alpha*V3/(6*(lam_z - lam_n))
assert np.isclose(cc - lam_n, d_test**2*V4/6, rtol=0.01)
assert np.isclose(axis_c[2]/axis_c[0], tilt_pred, rtol=0.02)
d_one = 0.001
axis_f, cf = rotate(force, saddle, n, d_one, one_sided)
tilt_one = d_one*alpha*lam_n/(2*(lam_z - lam_n))
assert np.isclose(cf - lam_n, d_one*V3/2, rtol=0.02)
assert np.isclose(axis_f[2]/axis_f[0], tilt_one, rtol=0.02)

# Worst-case reduction by one rotation from a small tilt, quadratic surface.
mu_e, mu_z = lam_e - lam_n, lam_z - lam_n
kappa = max(mu_e, mu_z)/min(mu_e, mu_z)
trial = np.array([1.0, 0.01/mu_e, 0.01/mu_z])
trial /= np.linalg.norm(trial)


def quadratic_force(r):
    return -H_s @ r


before = trial @ H_s @ trial - lam_n
turned, _ = rotate(quadratic_force, np.zeros(3), trial, 0.01, turns=1)
rotation_factor = (turned @ H_s @ turned - lam_n)/before
rotation_pred = ((kappa - 1)/(kappa + 1))**2
assert np.isclose(rotation_factor, rotation_pred, rtol=2e-3)

# Searches from different starts and with different dimer lengths.
runs = []
for offset, d in (([0.25, 0.10, 0.05], 0.01),
                  ([0.45, -0.10, 0.00], 0.10),
                  ([0.70, 0.20, -0.05], 0.30)):
    end, axis, norms, curves = search(force, well + offset, [1, 1, 1], d)
    distance = np.linalg.norm(end - saddle)
    assert distance < 1e-8
    assert np.sum(np.linalg.eigvalsh(np.array(hessian(*end), float)) < 0) == 1
    runs.append((d, len(norms) - 1, distance, norms, curves))
assert runs[0][4][0] > 0          # first run starts in the convex region
measured_rate = (runs[0][3][-1]/runs[0][3][-11])**0.1
predicted_rate = max(abs(1 - gamma*abs(v)) for v in (lam_n, lam_e, lam_z))
assert abs(measured_rate - predicted_rate) < 0.002

# Stability of translation with a frozen, tilted axis.
for degrees, stable in ((44, True), (46, False)):
    t = np.radians(degrees)
    a = np.array([np.cos(t), np.sin(t), 0])
    values = np.linalg.eigvals((np.eye(3) - 2*np.outer(a, a)) @ H_s)
    assert (values.real.min() > 0) == stable
sign_limit = np.degrees(np.arctan(np.sqrt(-lam_n/lam_e)))
for degrees, negative in ((sign_limit - 1, True), (sign_limit + 1, False)):
    t = np.radians(degrees)
    a = np.array([np.cos(t), np.sin(t), 0])
    assert (a @ H_s @ a < 0) == negative

# Saddle displacement when end forces replace the midpoint force.
end_avg, _, _, _ = search(force, saddle + [-0.1, 0.05, 0.02], n, d_test, True)
shift = end_avg - saddle
shift_pred = np.array([-d_test**2*V3/(2*lam_n), 0,
                       d_test**2*alpha*lam_n/(2*lam_z)])
assert np.allclose(shift[[0, 2]], shift_pred[[0, 2]], rtol=0.02)
assert abs(shift[1]) < 1e-8
energy_shift = energy(end_avg) - E_s
assert np.isclose(energy_shift, 0.5*shift_pred @ H_s @ shift_pred, rtol=0.06)

# Independent force noise: spread and best half-length.
sigma = 1e-3
rng = np.random.default_rng(7)
noise = rng.normal(0, sigma, (2, 20000, 3))
eta = (noise[1] - noise[0]) @ n/2
assert np.isclose(np.std(eta), sigma/np.sqrt(2), rtol=0.03)
lengths = np.geomspace(0.01, 0.2, 300)
rms = np.array([np.sqrt(np.mean((central(force, saddle, n, v) @ n
                                 - lam_n + eta/v)**2)) for v in lengths])
best_scan = lengths[np.argmin(rms)]
best_pred = (3*sigma/abs(V4))**(1/3)
assert np.isclose(best_scan, best_pred, rtol=0.05)

# Harmonic escape rate and the classical anharmonic correction.
kB = const.k/const.e
mass = mass_u*const.atomic_mass
to_SI = const.e/const.angstrom**2
prefactor = 3/(2*np.pi)*np.sqrt(np.linalg.det(H_w)/(lam_e*lam_z)*to_SI/mass)
kT = kB*temperature
rate = prefactor*np.exp(-barrier/kT)
reach = saddle[0] - well[0]


def anharmonic_factor(T):
    """Ratio of configurational to harmonic transition-state rates."""
    t = kB*T
    h, hz = 0.03, 0.02
    grid = np.arange(-2.2, 2.2, h)
    X, Y = np.meshgrid(grid, grid, indexing="ij")
    inside = ((X < reach) & (-X/2 + np.sqrt(3)*Y/2 < reach)
              & (-X/2 - np.sqrt(3)*Y/2 < reach))
    e = np.exp(-alpha*np.arange(-0.8, 2.0, hz))
    w = corrugation(well[0] + X[inside], well[1] + Y[inside])[:, None]
    V = depth*(e*e - 2*e*w)
    Z_well = np.exp(-(V + depth*w_deep**2)/t).sum()*h*h*hz
    side = np.arange(-np.sqrt(3)*reach, np.sqrt(3)*reach, hz)
    w = corrugation(saddle[0], saddle[1] + side)[:, None]
    V = depth*(e*e - 2*e*w)
    Z_line = np.exp(-(V - E_s)/t).sum()*hz*hz
    harmonic_well = (2*np.pi*t)**1.5/np.sqrt(np.linalg.det(H_w))
    harmonic_line = 2*np.pi*t/np.sqrt(lam_e*lam_z)
    return Z_line/harmonic_line/(Z_well/harmonic_well)


cold_factor = anharmonic_factor(100.0)
hot_factor = anharmonic_factor(temperature)
assert abs(cold_factor - 1) < 0.03
omega = np.sqrt(-lam_n*to_SI/mass)
wigner = 1 + (const.hbar*omega/(const.k*temperature))**2/24


# One elastic substrate coordinate u, pulled by the adatom near the saddle.
def pull(r):
    return 2*(np.cos(waves @ r[:2]).sum() + 1.5)


def relaxed_force(r):
    grad = -2*np.sin(waves @ r[:2]) @ waves
    F = force(r[:3])
    F[:2] += coupling*r[3]*grad
    return np.append(F, coupling*pull(r) - stiffness*r[3])


start4 = np.append(saddle + [-0.1, 0.05, 0], 0.0)
end4, _, _, _ = search(relaxed_force, start4, [1, 0, 0, 0], 0.01)
E4 = (energy(end4[:3]) + stiffness*end4[3]**2/2
      - coupling*end4[3]*pull(end4))
lowering = E_s - E4
lowering_first = (coupling*pull(saddle))**2/(2*stiffness)
# The first-order estimate omits the motion of the saddle itself.
assert np.isclose(lowering, lowering_first, rtol=0.10)

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]/const.angstrom
print(f"Lattice constant {lattice:.2f} A; wave number G {G:.4f} 1/A")
print(f"Depth D {depth:.1f} eV; alpha {alpha:.1f} 1/A; p {p:.3f}; q {q:.3f}")
print(f"Phase phi {phi:.5f} rad; P {P:.5f}")
print(f"w at deep, shallow, saddle: {w_deep:.5f}, {w_shallow:.5f}, {w_s:.5f}")
print("Deep hollow x,y,z (A):", np.array2string(well, precision=5))
print("Exact saddle x,y,z (A):", np.array2string(saddle, precision=5))
print(f"Distance along x, deep hollow to saddle: {reach:.4f} A")
print(f"Forward barrier {barrier:.5f} eV = {barrier/hartree:.6f} hartree")
print(f"Reverse barrier {reverse:.5f} eV")
print(f"Saddle curvatures n,e,z: {lam_n:.5f}, {lam_e:.5f}, {lam_z:.5f} eV/A^2")
print(f"Soft curvature {lam_n*bohr**2/hartree:.6f} hartree/bohr^2")
print(f"V3 along n {V3:.5f} eV/A^3; V4 along n {V4:.5f} eV/A^4")
print("Curvature errors after rotation (eV/A^2):")
for d, ec, ef in table:
    print(f"  d {d:.2f} A: two ends {ec:.6f}; midpoint and end {ef:.6f}")
print(f"Observed order, two ends: {order_central:.4f}")
print(f"d {d_test:.2f} A: error predicted {d_test**2*V4/6:.6f} eV/A^2")
print(f"  axis tilt found {axis_c[2]/axis_c[0]:.4e}, formula {tilt_pred:.4e} rad")
print(f"One-sided d {d_one:.3f} A: tilt found {axis_f[2]/axis_f[0]:.4e} rad")
print(f"  tilt formula {tilt_one:.4e} rad")
print(f"Rotation kappa {kappa:.4f}; error factor {rotation_factor:.5f}")
print(f"  rotation factor from formula {rotation_pred:.5f}")
print(f"Translation step gamma {gamma:.2f} A^2/eV")
for d, steps, distance, norms, curves in runs:
    print(f"  d {d:.2f} A: {steps} steps, {np.sum(curves > 0)} with C>0; "
          f"miss {distance:.1e} A")
print(f"First curvature of first search {runs[0][4][0]:.4f} eV/A^2")
print(f"Step factor found {measured_rate:.5f}, formula {predicted_rate:.5f}")
print(f"Tilt limit for C<0 toward mode e: {sign_limit:.2f} degrees")
print(f"Mean end force, d {d_test:.2f} A:")
print(f"  shift found x,z: {shift[0]:.6f}, {shift[2]:.6f} A")
print(f"  shift formula x,z: {shift_pred[0]:.6f}, {shift_pred[2]:.6f} A")
print(f"  resulting saddle-energy error {energy_shift:.3e} eV")
print(f"Force noise {sigma:.4f} eV/A: best d scan {best_scan:.4f} A")
print(f"  best d formula {best_pred:.4f} A; least rms {rms.min():.5f} eV/A^2")
print(f"Mass {mass_u:.0f} u; T {temperature:.0f} K; kT {kT:.5f} eV")
print(f"Harmonic prefactor {prefactor:.4e} 1/s; escape rate {rate:.4e} 1/s")
print(f"Forward, reverse barrier / kT: {barrier/kT:.3f}, {reverse/kT:.3f}")
print(f"Anharmonic rate factor: {cold_factor:.4f} at 100 K")
print(f"Anharmonic rate factor: {hot_factor:.4f} at {temperature:.0f} K")
print(f"Leading Wigner tunnelling factor {wigner:.6f}")
print(f"Substrate spring {stiffness:.1f} eV/A^2; coupling {coupling:.1f} eV/A")
print(f"  barrier lowering {lowering:.5f} eV; estimate {lowering_first:.5f} eV")
print(f"  Boltzmann factor of the lowering {np.exp(lowering/kT):.4f}")
print("all assertions hold")
```

It prints:

```
Lattice constant 3.08 A; wave number G 2.3556 1/A
Depth D 4.0 eV; alpha 1.5 1/A; p 0.150; q 0.015
Phase phi 0.09967 rad; P 0.15075
w at deep, shallow, saddle: 1.03897, 0.96103, 0.91906
Deep hollow x,y,z (A): [-0.88912  1.54    -0.02549]
Exact saddle x,y,z (A): [0.16925 1.54    0.05627]
Distance along x, deep hollow to saddle: 1.0584 A
Forward barrier 0.93916 eV = 0.034514 hartree
Reverse barrier 0.31563 eV
Saddle curvatures n,e,z: -2.93861, 8.81584, 15.20406 eV/A^2
Soft curvature -0.030241 hartree/bohr^2
V3 along n 3.20060 eV/A^3; V4 along n 28.53496 eV/A^4
Curvature errors after rotation (eV/A^2):
  d 0.20 A: two ends 0.187741; midpoint and end 0.484079
  d 0.10 A: two ends 0.047402; midpoint and end 0.201689
  d 0.05 A: two ends 0.011880; midpoint and end 0.090501
  d 0.01 A: two ends 0.000476; midpoint and end 0.016425
Observed order, two ends: 1.9964
d 0.05 A: error predicted 0.011890 eV/A^2
  axis tilt found 1.1028e-04, formula 1.1026e-04 rad
One-sided d 0.001 A: tilt found -1.2145e-04 rad
  tilt formula -1.2148e-04 rad
Rotation kappa 1.5435; error factor 0.04566
  rotation factor from formula 0.04566
Translation step gamma 0.08 A^2/eV
  d 0.01 A: 91 steps, 3 with C>0; miss 3.0e-11 A
  d 0.10 A: 89 steps, 0 with C>0; miss 3.1e-11 A
  d 0.30 A: 87 steps, 0 with C>0; miss 3.3e-11 A
First curvature of first search 2.4639 eV/A^2
Step factor found 0.76491, formula 0.76491
Tilt limit for C<0 toward mode e: 30.00 degrees
Mean end force, d 0.05 A:
  shift found x,z: 0.001376, -0.000361 A
  shift formula x,z: 0.001361, -0.000362 A
  resulting saddle-energy error -1.791e-06 eV
Force noise 0.0010 eV/A: best d scan 0.0473 A
  best d formula 0.0472 A; least rms 0.01835 eV/A^2
Mass 28 u; T 1800 K; kT 0.15511 eV
Harmonic prefactor 2.0542e+13 1/s; escape rate 4.8205e+10 1/s
Forward, reverse barrier / kT: 6.055, 2.035
Anharmonic rate factor: 0.9966 at 100 K
Anharmonic rate factor: 0.9228 at 1800 K
Leading Wigner tunnelling factor 1.000760
Substrate spring 10.0 eV/A^2; coupling 1.0 eV/A
  barrier lowering 0.04121 eV; estimate 0.04254 eV
  Boltzmann factor of the lowering 1.3043
all assertions hold
```
